# Born instability of a quartz-type crystal under hydrostatic pressure

**Student:** At zero pressure I test a crystal by asking whether its elastic constants form a positive definite matrix. Why can't I use the same test under load?

**Lecturer:** Because the load does work too. Here are the premises. A homogeneous crystal of class 32 sits at fixed temperature in a medium that holds the hydrostatic pressure $P$. Stress is positive in tension, so $\sigma_{ij}=-P\delta_{ij}$. We test homogeneous deformations, starting from the loaded state itself. That state is stable against them if every small strain raises $G=F+PV$, where $F$ is the Helmholtz free energy.

**Student:** A deformation can also contain a rotation.

**Lecturer:** Write the deformation gradient as a rotation times a symmetric stretch $1+\varepsilon$. The rotation changes neither $F$ nor $V$, so only $\varepsilon$ matters. The Lagrangian strain is
$$\eta=\tfrac12\left[(1+\varepsilon)^2-1\right]=\varepsilon+\tfrac12\varepsilon^2 .$$
Define $C_{ijkl}$ as the second derivatives of $F$ with respect to $\eta$, per volume $V_0$ of the loaded state. The first derivatives are the stress. To second order,
$$\frac{\Delta F}{V_0}=-P\,\mathrm{tr}\,\eta+\tfrac12C_{ijkl}\eta_{ij}\eta_{kl}
=-P\,\mathrm{tr}\,\varepsilon-\tfrac12P\,\mathrm{tr}\,\varepsilon^2+\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}.$$
The volume term follows from $V/V_0=\det(1+\varepsilon)$:
$$\frac{P\Delta V}{V_0}=P\,\mathrm{tr}\,\varepsilon+\tfrac12P\left[(\mathrm{tr}\,\varepsilon)^2-\mathrm{tr}\,\varepsilon^2\right].$$
Add the two. The linear terms cancel, as they must in equilibrium, and what remains is
$$\frac{\Delta G}{V_0}=\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}+\tfrac12P\left[(\mathrm{tr}\,\varepsilon)^2-2\,\mathrm{tr}\,\varepsilon^2\right].$$

**Student:** So the pressure changes the matrix I have to test. By how much, entry by entry?

**Lecturer:** Use Voigt strains $e_1=\varepsilon_{11}$, $e_2=\varepsilon_{22}$, $e_3=\varepsilon_{33}$, $e_4=2\varepsilon_{23}$, $e_5=2\varepsilon_{13}$, $e_6=2\varepsilon_{12}$. The bracket becomes
$$(e_1+e_2+e_3)^2-2(e_1^2+e_2^2+e_3^2)-(e_4^2+e_5^2+e_6^2).$$
Write $\Delta G/V_0=\tfrac12\sum_{IJ}B_{IJ}e_Ie_J$ and compare coefficients:
$$B_{11}=C_{11}-P,\quad B_{33}=C_{33}-P,\quad B_{44}=C_{44}-P,$$
$$B_{12}=C_{12}+P,\quad B_{13}=C_{13}+P,\quad B_{14}=C_{14}.$$
The matrix to test is $B$. At $P=0$ it coincides with $C$.

**Student:** That is still a six by six matrix. Where does a compact shear criterion come from?

**Lecturer:** From symmetry. Put the threefold axis along $x_3$ and a twofold axis along $x_1$, and let the loaded crystal keep class 32. Form two complex strains,
$$w=(e_1-e_2)+ie_6,\qquad v=e_5+ie_4 .$$
Under a rotation by $\phi$ about $x_3$, $w$ gains the phase $e^{2i\phi}$ and $v$ gains $e^{i\phi}$, while $e_1+e_2$ and $e_3$ do not change.

**Student:** Then $w$ and $v$ have different phases. Shouldn't they decouple?

**Lecturer:** They would if every angle $\phi$ were a symmetry. Here $\phi=2\pi/3$, and the product $wv$ gains $e^{3i\phi}=1$, so it is allowed. The products $w^2$, $v^2$ and $wv^*$ gain $e^{4i\phi}$, $e^{2i\phi}$ and $e^{i\phi}$, none of which equals 1, so they are forbidden. So are products of $w$ or $v$ with $e_1+e_2$ or $e_3$. The squares $|w|^2$ and $|v|^2$ are allowed.

**Student:** But $wv$ has a real and an imaginary part. Do both survive?

**Lecturer:** Multiply it out:
$$wv=(e_1-e_2)e_5-e_6e_4+i\left[(e_1-e_2)e_4+e_5e_6\right].$$
The twofold axis reverses $e_5$ and $e_6$ and leaves the other strains alone. The real part changes sign and is forbidden; the imaginary part stays. The quadratic form therefore separates into three pieces:
$$\frac{2\Delta G}{V_0}=Q_0+Q(e_4,\,e_1-e_2)+Q(e_5,\,e_6),$$
$$Q(a,s)=B_{44}a^2+2B_{14}as+\tfrac12(B_{11}-B_{12})s^2,$$
$$Q_0=\tfrac12(B_{11}+B_{12})(e_1+e_2)^2+2B_{13}(e_1+e_2)e_3+B_{33}e_3^2 .$$

**Student:** Where does the factor one half in front of $B_{11}-B_{12}$ come from?

**Lecturer:** Set $e_1=s/2$, $e_2=-s/2$ and all other strains to zero. The original sum gives $2B_{11}s^2/4-2B_{12}s^2/4$, which is the last term of $Q(a,s)$. Setting $e_1=e_2$ fixes the first coefficient of $Q_0$ in the same way.

Now apply Sylvester's criterion to each symmetric two by two block. The shear blocks share one matrix,
$$\begin{pmatrix}B_{44}&B_{14}\\B_{14}&\tfrac12(B_{11}-B_{12})\end{pmatrix},$$
so stability in shear requires $B_{44}>0$ and, after doubling the determinant,
$$\Delta\equiv B_{44}(B_{11}-B_{12})-2B_{14}^2>0 .$$
In terms of $C$ this is
$$(C_{44}-P)(C_{11}-C_{12}-2P)-2C_{14}^2>0 .$$
The block $Q_0$ requires $B_{33}>0$ and $(B_{11}+B_{12})B_{33}-2B_{13}^2>0$. These conditions together are equivalent to positive definiteness of the full matrix.

**Student:** Suppose I watch the two factors separately and wait for one of them to reach zero. Would I catch the instability?

**Lecturer:** You would catch it too late, or not at all, if the coupling $B_{14}$ is nonzero at the pressure where shear stability is lost. Let the crystal be stable at $P=0$, let $B$ vary continuously with $P$, and let $P_c$ be the first pressure at which $\Delta=0$. Below $P_c$ we have
$$B_{44}(B_{11}-B_{12})>2B_{14}^2\ge0,$$
so neither factor can pass through zero, and both stay positive. At $P_c$ the product equals $2B_{14}^2$. If $B_{14}\ne0$ there, both factors are still positive when the crystal loses its shear stability.

**Student:** The sign of $C_{14}$ depends on the choice of axes. Does the pressure $P_c$ depend on it?

**Lecturer:** No. Turning the axes by $\pi$ about $x_3$ reverses $e_4$ and $e_5$, hence $B_{14}$, at every pressure. The criterion contains $B_{14}^2$. What you must keep is the relative sign of $B_{14}$ at zero pressure and its slope.

**Student:** Slope? Then we need to know how everything varies with pressure.

**Lecturer:** Yes, and here comes one more premise: each stiffness is linear in pressure,
$$B_{IJ}(P)=B_{IJ}^0+B_{IJ}'P .$$
Abbreviate $D=B_{11}-B_{12}$, with $D^0$ and $D'$ defined accordingly. Insert the lines into $\Delta$ and collect powers:
$$\Delta(P)=\alpha P^2+\beta P+\gamma,$$
$$\alpha=B_{44}'D'-2B_{14}'^2,$$
$$\beta=B_{44}^0D'+D^0B_{44}'-4B_{14}^0B_{14}',$$
$$\gamma=B_{44}^0D^0-2(B_{14}^0)^2 .$$

**Student:** A quadratic has two roots. Which one do I take?

**Lecturer:** The smallest positive one, because the crystal meets it first on loading. Stability at $P=0$ gives $\gamma>0$, so $P=0$ is no root and we may put $y=1/P$:
$$\gamma y^2+\beta y+\alpha=0 .$$
The smallest positive $P$ belongs to the largest positive $y$. As $\gamma>0$, the larger root carries the plus sign, and
$$P_c=\frac{2\gamma}{-\beta+\sqrt{\beta^2-4\alpha\gamma}} .$$
This holds if the square root is real and the denominator positive. Otherwise $\Delta$ has no zero at positive pressure. The form also covers $\alpha=0$ with $\beta<0$, where it reduces to $-\gamma/\beta$.

**Student:** Can I check it on a case simple enough to see through?

**Lecturer:** Let the $C_{IJ}$ be independent of pressure. Then $B_{44}'=-1$, $D'=-2$ and $B_{14}'=0$. With $C_{66}=(C_{11}-C_{12})/2$, the condition $\Delta=0$ reads $(C_{44}-P)(C_{66}-P)=C_{14}^2$, and its smaller root is
$$P_c=\frac{C_{44}+C_{66}}2-\sqrt{\left(\frac{C_{44}-C_{66}}2\right)^2+C_{14}^2}.$$
This is the smaller eigenvalue of the shear block of $C$. In this special case the pressure subtracts $P$ times the unit matrix from that block, so the instability comes when the smaller eigenvalue is used up.

**Student:** And what does the crystal do at $P_c$? Does it shear in $e_4$, or does it stretch in the basal plane?

**Lecturer:** Both at once, if $B_{14}\ne0$ at $P_c$. A soft strain is a null vector of the shear block. Its two rows give
$$\frac{e_4}{e_1-e_2}=-\frac{B_{14}}{B_{44}}=-\frac{B_{11}-B_{12}}{2B_{14}},$$
and $\Delta=0$ makes the two expressions equal. With $e_1+e_2=e_3=0$, the strain has zero trace, so the volume is unchanged to first order. The pair $(e_5,e_6)$ has the same block and softens at the same pressure, with $e_5/e_6$ equal to the same ratio. The soft strains thus form a doublet.

**Student:** So the crystal turns into a glass at $P_c$?

**Lecturer:** The derivation doesn't say that. Where $\Delta<0$, some strain lowers $G$, so the homogeneous class 32 state is no longer a local minimum. But along that strain the quadratic form falls without bound. It has no minimum that could identify the end state, crystalline or amorphous.

**Student:** Then what does $P_c$ tell me about amorphisation?

**Lecturer:** It gives an upper limit. If $\Delta$ stays negative above $P_c$, an amorphisation that starts from the stable homogeneous class 32 crystal must start no later than at $P_c$. We have tested homogeneous strains only, so the argument doesn't exclude an earlier start.

**Student:** Let's put in numbers for $\alpha$-quartz, for a static load between 20 and 40 GPa.

**Lecturer:** For the zero-pressure stiffnesses I take compiled values at 298 K (Xie 2023), except for $B_{14}^0$, which is an assumed parameter. All the slopes are assumed as well. The result therefore belongs to a quartz-type model.

| $IJ$ | $B_{IJ}^0$ (GPa) | Source of $B_{IJ}^0$ | $B_{IJ}'$, assumed |
|---|---|---|---|
| 11 | 86.79 | compiled | 2 |
| 12 | 6.986 | compiled | 4.5 |
| 13 | 11.75 | compiled | 4 |
| 33 | 105.49 | compiled | 6 |
| 44 | 58.32 | compiled | 0.5 |
| 14 | 20 | assumed | 0.5 |

The table gives $D^0$ = 79.8 GPa and $D'$ = −2.50. The coefficients of the quadratic are $\alpha$ = −1.75, $\beta$ = −146 GPa and $\gamma$ = 3850 GPa². Hence
$P_c$ = **21.1 GPa**.

**Student:** Could the block $Q_0$ fail first?

**Lecturer:** Not in this model. Its determinant condition is also a quadratic in $P$, with coefficients 7.00, 1060 GPa and 9620 GPa², from the second power down to the constant. All three are positive, and so is $B_{33}$ at every $P\ge0$. This block stays stable under any pressure in the model.

**Student:** And if I had watched the factors separately?

**Lecturer:** $B_{44}$ grows with pressure, and $B_{11}-B_{12}$ vanishes at 31.9 GPa, above $P_c$. If you had put $C$ in place of $B$ in the criterion, you would have found 4360 GPa² at $P_c$, a positive number, and missed the instability there.

At $P_c$ the soft strain has $e_4/(e_1-e_2)$ = −0.444. Since $\alpha<0$ and $\gamma>0$, the quadratic has one positive root, and $\Delta$ is negative at all higher pressures. The model crystal can therefore remain a stable homogeneous class 32 solid up to 21.1 GPa at most, and an amorphisation starting from that state must begin by then.